# The Gösele–Tu critical thickness for growth of a second compound phase

**Q.** The phase diagram of A and B shows two compounds. A thin film of A on B often shows just one of them for a long time. If both are stable, why should one be absent?

**A.** Stability says that a compound can lower the free energy. It does not say that its layer gains atoms faster than it loses them to its neighbour. To compare gain and loss, take flat layers in the order

A | phase 1 | phase 2 | B.

Phase $i$ contains $n_i$ atoms of A per atom of B, with $n_1>n_2$, and occupies a volume $v_i$ per B atom. Both compounds have narrow composition ranges, and A and B do not dissolve in each other. Seeds of phase 2 are assumed to be available at all times, so the question is whether a seed grows.

**Q.** Which flux do you count? Both species may move, and the lattice may drift.

**A.** Count A relative to B. Let $J_A$ and $J_B$ be the fluxes in any frame, positive from A towards B, and $c_A=n\,c_B$ the concentrations in a compound. The B atoms have mean velocity $J_B/c_B$. Through a plane moving at that velocity no net B passes, and the flux of A is

$$J=J_A-c_A\frac{J_B}{c_B}=J_A-nJ_B .$$

A common drift $V$ adds $c_AV$ to $J_A$ and $nc_BV=c_AV$ to $nJ_B$, so it cancels. Call this relative flux $J_1$ in phase 1 and $J_2$ in phase 2. Each is taken as uniform across its layer, since a narrow compound stores little extra A.

**Q.** Then phase 2 receives $J_2$ and must grow.

**A.** It grows at its B side but may lose more at its other side. Let $N_i$ be the number of B atoms per unit area in phase $i$, so that its thickness is $x_i=v_iN_i$.

At the 2/B interface, each B atom needs $n_2$ atoms of A to become phase 2. The conversion rate is $J_2/n_2$.

At the 1/2 interface, A arrives at rate $J_1$ and leaves at rate $J_2$. Each B atom changed from phase 2 to phase 1 takes up $n_1-n_2$ further A atoms, so the conversion rate is $(J_1-J_2)/(n_1-n_2)$.

At the A/1 interface no B is converted, because pure A contains none. Therefore

$$\frac{dN_1}{dt}=\frac{J_1-J_2}{n_1-n_2},$$

$$\frac{dN_2}{dt}=\frac{J_2}{n_2}-\frac{J_1-J_2}{n_1-n_2}
=\frac{(n_1-n_2)J_2-n_2J_1+n_2J_2}{n_2(n_1-n_2)}
=\frac{n_1J_2-n_2J_1}{n_2(n_1-n_2)} .$$

The denominators are positive. With $r=n_1/n_2>1$, phase 1 grows if $J_1>J_2$, and phase 2 grows if $J_1<rJ_2$. Both grow in the window

$$1<\frac{J_1}{J_2}<r .$$

Above the window, phase 1 consumes phase 2 faster than phase 2 is renewed.

**Q.** But a diffusion flux varies as one over thickness. A very thin phase 2 would carry an enormous $J_2$, and your window could never exclude it.

**A.** That would be right if diffusion were the sole resistance. Atoms must also react at the interfaces, and that resistance remains when the thickness vanishes.

Within one layer, let $u$ be the concentration of A above its equilibrium value at the B side. Equilibrium at the A side would give $u=\Delta C$. Let the reaction rates at the two interfaces be linear in the departure from equilibrium, with coefficients $\kappa_a$ and $\kappa_b$, and let $D$ be the constant diffusivity that governs the relative flux. In the steady state the same flux passes all three resistances:

$$J=\kappa_a(\Delta C-u_a),\qquad J=\frac{D}{x}(u_a-u_b),\qquad J=\kappa_bu_b .$$

Solve each for its concentration drop and add. The intermediate values $u_a$ and $u_b$ cancel:

$$\Delta C=J\left(\frac1{\kappa_a}+\frac{x}{D}+\frac1{\kappa_b}\right).$$

Define $1/\kappa=1/\kappa_a+1/\kappa_b$ and multiply numerator and denominator by $D$. For each phase,

$$J_i=\frac{D_i\Delta C_i}{x_i+D_i/\kappa_i}=\frac{k_i}{x_i+\xi_i},\qquad k_i=D_i\Delta C_i,\quad \xi_i=\frac{D_i}{\kappa_i}.$$

The length $\xi_i$ is the thickness at which diffusion and interface resistances are equal. As $x_i\to0$ the flux reaches the finite value $w_i=k_i/\xi_i=\kappa_i\Delta C_i$.

This form assumes that each side of the shared 1/2 interface responds to its own flux alone. Coupling between the two reactions there would need further coefficients.

**Q.** So a seed of phase 2 has a largest possible flux. Where does the thickness of phase 1 enter?

**A.** It sets the flux that attacks the seed. For a vanishing seed $J_2=w_2$, and growth requires $J_1<rw_2$:

$$\frac{k_1}{x_1+\xi_1}<rw_2
\quad\Longrightarrow\quad x_1+\xi_1>\frac{k_1}{rw_2}.$$

Both $x_1+\xi_1$ and $rw_2$ are positive, so the inequality keeps its direction when multiplied by the first and divided by the second. The critical thickness is

$$x_c=\frac{k_1}{rw_2}-\xi_1
=D_1\left(\frac{\Delta C_1}{r\kappa_2\Delta C_2}-\frac1{\kappa_1}\right).$$

A thick phase 1 throttles its own supply of A, and the seed then survives.

Two limits show what is needed. If the interfaces of phase 2 become fast, $w_2\to\infty$ and the first term vanishes, which confirms your objection: no positive threshold remains. If those of phase 1 become fast, $\xi_1\to0$ and $x_c\to k_1/(rw_2)$. Since $k_1=w_1\xi_1$,

$$x_c=\xi_1\left(\frac{w_1}{rw_2}-1\right),$$

so a positive threshold exists when $w_1>rw_2$. Otherwise phase 2 can grow from the start.

**Q.** You tested a vanishing seed. Could a thicker one escape below $x_c$?

**A.** It cannot grow there. When $x_1<x_c$, $J_1>rw_2$. A layer of any thickness has $J_2\le w_2$, so $J_1>rJ_2$ and phase 2 shrinks. A thick layer deposited beforehand may nevertheless last until phase 1 has passed $x_c$, because phase 1 is growing meanwhile.

**Q.** And above $x_c$, might phase 2 appear briefly and then be eaten?

**A.** Not in this model, if it starts from a vanishing seed at $x_c$ and both A and B remain. At that point $J_1=rJ_2$. Phase 2 is momentarily stationary, while phase 1 grows because $r>1$. This lowers $J_1$ and moves the flux ratio into the window.

The other edge also turns the motion inward. At $J_1=J_2$ phase 1 is stationary and $dN_2/dt=J_2/n_2>0$. Phase 2 thickens, $J_2$ falls and $J_1/J_2$ rises. The pair therefore stays inside the window.

When both layers are much thicker than their $\xi_i$, their thickness ratio $\rho=x_2/x_1$ settles. Write $q=k_1/k_2$ and $v=v_2/v_1$. Then $J_1/J_2=q\rho$, and dividing the growth laws gives

$$\frac{dx_2}{dx_1}=v\,\frac{n_1J_2-n_2J_1}{n_2(J_1-J_2)}=v\,\frac{r-q\rho}{q\rho-1}.$$

A constant ratio requires $dx_2/dx_1=\rho$. Multiplying by $q\rho-1$,

$$q\rho^2+(vq-1)\rho-vr=0 .$$

The product of the roots is negative, so one root is positive. Across the window, from $q\rho=1$ to $q\rho=r$, $dx_2/dx_1$ falls from infinity to zero, so the root lies inside: $dx_2/dx_1$ exceeds $\rho$ below the root and is smaller above it. The ratio is thus driven to the root.

**Q.** Put numbers in. Otherwise I cannot tell whether this threshold matters for a film.

**A.** Take nickel on silicon near 573 K, a system used for contacts and short local conductors. Here A is Ni, B is Si, phase 1 is Ni$_2$Si and phase 2 is NiSi, so $n_1=2$, $n_2=1$ and $r=2$. Other nickel silicides, such as Ni$_3$Si and NiSi$_2$, are left out. Rough volumes are $v_1=0.033$ nm$^3$ and $v_2=0.024$ nm$^3$ per Si atom, and $v_A=0.011$ nm$^3$ per atom of metallic Ni.

For a layer growing alone, every B atom converted takes $n_i$ atoms of A, so $dx_i/dt=v_iJ_i/n_i$. Under diffusion control this gives $x_i^2=K_it$ with $K_i=2v_ik_i/n_i$. I take $K_1=K_2=10$ nm$^2$/s as rough values. Then

$$k_1=\frac{2\times10}{2\times0.033}=303\ \mathrm{nm^{-1}s^{-1}},\qquad
k_2=\frac{1\times10}{2\times0.024}=208\ \mathrm{nm^{-1}s^{-1}}.$$

The interface rates are poorly known, so I choose them. Let $\xi_1=5$ nm, and let a vanishingly thin NiSi layer growing alone thicken at $u_2=v_2w_2/n_2=0.02$ nm/s. Hence $w_2=0.02/0.024=0.833$ nm$^{-2}$s$^{-1}$, $\xi_2=k_2/w_2=250$ nm, and

$$x_c=\frac{303}{2\times0.833}-5=181.8-5\approx177\ \mathrm{nm}.$$

A seed of NiSi 0.5 nm thick, placed when Ni$_2$Si has reached $0.8x_c$, dissolves in about 54 s when the two growth laws are integrated numerically.

**Q.** How much nickel and time does it take to reach 177 nm?

**A.** Phase 1 contains $n_1x_1/v_1$ atoms of A per unit area, so the required film is

$$h_c=\frac{n_1v_Ax_c}{v_1}=\frac{2\times0.011\times176.8}{0.033}\approx118\ \mathrm{nm}.$$

For the time, integrate $dx_1/dt=v_1k_1/[n_1(x_1+\xi_1)]$ from zero:

$$t=\frac{n_1}{v_1k_1}\left(\frac{x_1^2}{2}+\xi_1x_1\right)=\frac{x_1^2+2\xi_1x_1}{K_1}.$$

At $x_c$ this is about 3300 s. If nickel remains, numerical integration over the next hour gives 246 nm of Ni$_2$Si but just 20 nm of NiSi. The growth rate of NiSi starts from zero at the threshold. The long-time ratio, from $q=1.455$ and $v=0.727$, is $\rho=0.98$, but it applies to layers much thicker than $\xi_2=250$ nm.

**Q.** A contact film is thinner than 118 nm. Does it never form NiSi?

**A.** It forms NiSi after the nickel is gone. Consider 30 nm of Ni on ample Si. It produces $30\times0.033/(2\times0.011)=45$ nm of Ni$_2$Si in about 250 s, well below $x_c$. Then $J_1=0$, and the growth laws become

$$\frac{dN_1}{dt}=-\frac{J_2}{n_1-n_2},\qquad
\frac{dN_2}{dt}=\frac{n_1J_2}{n_2(n_1-n_2)} .$$

Phase 2 now grows at any thickness of phase 1, which supplies the A atoms by decomposing. Here $dN_2/dt=2J_2$, so $dx_2/dt=2v_2k_2/(x_2+\xi_2)$. Since $2v_2k_2=10$ nm$^2$/s, conversion to the final thickness $x_2=30\times0.024/0.011=65.5$ nm takes

$$t=\frac{x_2^2/2+\xi_2x_2}{10\ \mathrm{nm^2/s}}\approx1850\ \mathrm{s}.$$

The threshold thus separates two sequences: one compound after the other in a thin film, or both together in a couple with enough A.

**Q.** You assumed steady diffusion while the interfaces move. How large is that error?

**A.** It can be found for a lone, diffusion-limited phase 1. Take its composition width as 1% of its A content, so $S=v_1\Delta C_1/n_1=0.01$. With $y$ the distance from the A side and front position $x_1=2\lambda\sqrt{D_1t}$, the diffusion equation is solved by

$$\frac{u}{\Delta C_1}=1-\frac{\operatorname{erf}\!\left(y/\sqrt{4D_1t}\right)}{\operatorname{erf}\lambda}.$$

The flux at the front must equal $(n_1/v_1)\,dx_1/dt$:

$$\frac{D_1\Delta C_1e^{-\lambda^2}}{\sqrt{\pi D_1t}\,\operatorname{erf}\lambda}
=\frac{n_1}{v_1}\lambda\sqrt{\frac{D_1}{t}}
\quad\Longrightarrow\quad
\sqrt\pi\,\lambda e^{\lambda^2}\operatorname{erf}\lambda=S .$$

The growth constant is $4D_1\lambda^2$, against $2D_1S$ in the steady treatment. Solving for $\lambda$ numerically gives a ratio of 0.997, a 0.3% reduction.

**Q.** Then the 177 nm is secure?

**A.** No. Its inputs are much less certain. One error enters if $K_1$ is measured on Ni$_2$Si growing alone, because that layer touches Si, whereas $\Delta C_1$ in the criterion refers to contact with NiSi.

Take rough formation energies of $-1.5$ eV per Ni$_2$Si and $-0.9$ eV per NiSi, and measure chemical potentials from the pure elements. At Ni$_2$Si/NiSi,

$$2\mu_{\rm Ni}+\mu_{\rm Si}=-1.5\ \mathrm{eV},\qquad \mu_{\rm Ni}+\mu_{\rm Si}=-0.9\ \mathrm{eV},$$

and subtraction gives $\mu_{\rm Ni}=-0.6$ eV. At Ni$_2$Si/Si, $\mu_{\rm Si}=0$ and $\mu_{\rm Ni}=-0.75$ eV. If $k_1$ is proportional to the drop from $\mu_{\rm Ni}=0$ in the metal, the lone layer overstates it by $0.75/0.6=1.25$. With $w_2$ and $\xi_1$ fixed, the threshold falls to $181.8/1.25-5\approx140$ nm.

The same error can enter through $w_2$, where it acts the other way. I defined $w_2$ by NiSi growing alone, between Ni and Si. At NiSi/Si, $\mu_{\rm Ni}=-0.9$ eV, so the drop across a lone layer is 0.9 eV. Between Ni$_2$Si and Si it is only $0.9-0.6=0.3$ eV. If $w_2$ and $k_2$ are proportional to this drop, the lone layer overstates both by a factor of 3. With $k_1$ and $w_2$ both corrected and $\xi_1$ fixed, the threshold rises to $3\times181.8/1.25-5\approx431$ nm. The time to convert the 30 nm film to NiSi, after its nickel is used up, triples as well. The 0.3 eV drop is a small difference of rough energies: shifting the two formation energies by 0.05 eV in opposite directions makes it 0.15 or 0.45 eV and moves the 431 nm to about 930 or 260 nm.

These corrections show how sensitive the threshold is; they do not fix its value. At 573 K, $k_BT$ is about 0.05 eV, so the drops are at least six times larger, and neither flux need be proportional to them. If the reaction rate of NiSi has already saturated at a drop of 0.3 eV, for example, $w_2$ hardly changes. The threshold then lies near 140 to 150 nm if $k_1$ keeps its factor 1.25, and near 180 nm if $k_1$ has saturated too.

**Q.** How does the model compare with real nickel silicide?

**A.** In thin nickel films on silicon, Ni$_2$Si commonly forms first and NiSi follows as the nickel is used up. The model gives that order for films below $h_c$, but the order alone does not prove the mechanism. Contact films are often of order 10 nm, thinner than my 30 nm example. The value of $u_2$ is chosen, not typical, and the leading term of $x_c$ varies as $1/u_2$. With $k_1$, $k_2$ and $\xi_1$ as above, $x_c=k_1\xi_2/(rk_2)-\xi_1=0.727\,\xi_2-5$ nm. My $\xi_2=250$ nm makes the NiSi of the 30 nm example thicken almost linearly in time, whereas NiSi growth in films is usually reported as close to $\sqrt t$, which needs $\xi_2$ small compared with the layer. For $\xi_2=10$ nm the threshold is only about 2 nm, and below about 7 nm it disappears. The example therefore shows how the mechanism works; it does not show that it causes the observed order in nickel on silicon. Real layers also break the assumption of constant $D_1$: diffusion along grain boundaries weakens as grains grow. Halving $D_1$ at fixed interface rates halves both $k_1$ and $\xi_1$, so $x_c$ is halved too, to 88 nm. Temperature matters too. If the activation energy of $w_2$ exceeds that of $k_1$ by an assumed 0.2 eV, heating by 25 K multiplies $k_1/(rw_2)$ by 0.84.

**Q.** Could the delay simply be a nucleation barrier?

**A.** It could, and this criterion does not exclude it. The reaction Ni$_2$Si + Si → 2NiSi releases $2(0.9)-1.5=0.3$ eV, or 0.15 eV per NiSi. If a new flat layer adds a rough 0.5 J/m$^2$ of interface energy, about 3.1 eV/nm$^2$, the reaction repays it at

$$x_2=\frac{3.1\ \mathrm{eV/nm^2}}{0.15\ \mathrm{eV}/0.024\ \mathrm{nm^3}}\approx0.5\ \mathrm{nm}.$$

That is an energy balance for a flat layer, not a nucleation rate. If nucleation is slow, phase 2 may appear later than $x_c$ allows. Passing the threshold makes growth of an existing seed possible; it does not supply the seed.

Numbers in the example were calculated in double precision.
